# Diamagnetic Shift of a Subband Minimum in an In-Plane Magnetic Field

An electron of charge $-e$, with $e>0$, moves in a semiconductor channel. Its mass $m$ is isotropic and independent of position. A potential $V(z)$ confines it along $z$, while motion along $x$ and $y$ is free. A weak, uniform magnetic field of magnitude $B$ is applied along $y$, in the plane of the channel. Spin is set aside until part (g).

At $B=0$ the confinement problem is

$$H_0\phi_j=E_j\phi_j,\qquad H_0=\frac{p_z^2}{2m}+V(z).$$

The $\phi_j$ are real and normalized. The subband of interest, $n$, is bound and nondegenerate, and its position moments are finite. Angle brackets denote averages in $\phi_n$. Sums over other states include an integral over any continuum. "Weak" means that the matrix elements of the magnetic terms are small compared with the gaps to other subbands.

## (a) Reduce the problem to one dimension

**Question.** Choose a vector potential that preserves translation along $x$ and $y$, and find the Hamiltonian for motion along $z$.

**Solution.** Take $\mathbf A=(Bz,0,0)$. The $y$ component of its curl is $\partial_zA_x-\partial_xA_z=B$, and the other components vanish, as required.

For charge $-e$ the kinetic momentum is $\mathbf p+e\mathbf A$. Neither $x$ nor $y$ appears in the Hamiltonian, so the wave function can be written as $e^{ik_xx+ik_yy}\phi(z)$. This gives

$$H=\frac{p_z^2}{2m}+V(z)+\frac{(\hbar k_x+eBz)^2}{2m}+\frac{\hbar^2k_y^2}{2m}.$$

The last term is a nonnegative constant for given $k_y$, so the minimum has $k_y=0$. The wave number $k_x$ must still be varied. It is a canonical quantity: the velocity operator along $x$ is $(\hbar k_x+eBz)/m$, not $\hbar k_x/m$.

## (b) Find the minimum and its shift

**Question.** To order $B^2$, find the subband energy as a function of $k_x$, the position of its minimum and the shift of that minimum.

**Solution.** Separate the position into its zero-field mean and a deviation, $z=\langle z\rangle+\zeta$, so that $\langle\zeta\rangle=0$. Then

$$\hbar k_x+eBz=\hbar q+eB\zeta,\qquad q=k_x+\frac{eB\langle z\rangle}{\hbar}.$$

Squaring gives, without approximation,

$$H=H_0+\frac{\hbar^2q^2}{2m}+\frac{\hbar qeB}{m}\zeta+K\zeta^2,\qquad K=\frac{e^2B^2}{2m}.$$

The second term is a number. The other two magnetic terms are treated by perturbation theory at fixed $q$.

In first order the term linear in $\zeta$ gives zero, because $\langle\zeta\rangle=0$. The quadratic term gives $K\sigma^2$, where

$$\sigma^2=\langle\zeta^2\rangle=\langle z^2\rangle-2\langle z\rangle^2+\langle z\rangle^2=\langle z^2\rangle-\langle z\rangle^2.$$

The linear term also contributes in second order, and this contribution is proportional to $B^2$:

$$\left(\frac{\hbar qeB}{m}\right)^2\sum_{j\ne n}\frac{|\zeta_{jn}|^2}{E_n-E_j}=-\frac{\hbar^2q^2}{2m}\,4KP,\qquad P=\sum_{j\ne n}\frac{|\zeta_{jn}|^2}{E_j-E_n}.$$

The factor follows from $\hbar^2q^2e^2B^2/m^2=(\hbar^2q^2/2m)(2e^2B^2/m)$ and $2e^2B^2/m=4K$. Hence, through order $B^2$,

$$E(q)=E_n+K\sigma^2+\frac{\hbar^2q^2}{2m}(1-4KP).$$

For weak fields the bracket is positive, so the minimum is at $q=0$ to this order. In the original label it is at $k_x=-eB\langle z\rangle/\hbar$, and its shift is

$$\boxed{\Delta E_n=\frac{e^2B^2}{2m}\left(\langle z^2\rangle-\langle z\rangle^2\right)+O(B^4).}$$

Mixing with other subbands reduces the curvature when $P>0$, as in the ground subband, but does not change the energy at the minimum at order $B^2$.

The velocity operator explains the result. At the minimum the mean velocity along $x$ vanishes. Parts of the wave function on opposite sides of $\langle z\rangle$ have opposite local velocities $eB\zeta/m$. Their mean kinetic energy is $m\langle(eB\zeta/m)^2\rangle/2=K\sigma^2$.

## (c) Identify what the mean square describes

**Question.** What energy contains $\langle z^2\rangle$ alone, and how do the two expressions behave when the origin of $z$ is moved?

**Solution.** Set $k_x=0$ in the Hamiltonian of part (a). The magnetic term is then $Kz^2$, and first-order perturbation theory gives

$$E(k_x=0)-E_n=K\langle z^2\rangle+O(B^4)=K\sigma^2+K\langle z\rangle^2+O(B^4).$$

The extra term is the kinetic energy of a mean velocity. At $k_x=0$ this velocity is $eB\langle z\rangle/m$ to leading order, and $m(eB\langle z\rangle/m)^2/2=K\langle z\rangle^2$. The state is not at the subband minimum unless $\langle z\rangle=0$.

Now measure position from another origin, $z'=z+z_0$, and use $A_x=Bz'$. The mean square becomes

$$\langle z'^2\rangle=\langle z^2\rangle+2z_0\langle z\rangle+z_0^2,$$

whereas

$$\langle z'^2\rangle-\langle z'\rangle^2=\langle z^2\rangle+2z_0\langle z\rangle+z_0^2-(\langle z\rangle+z_0)^2=\sigma^2.$$

The new vector potential differs from the old one by the constant $Bz_0$. Since $\hbar k_x+eBz'=(\hbar k_x+eBz_0)+eBz$, this constant relabels $k_x$ without changing the set of energies. The minimum energy therefore cannot depend on $z_0$. The variance satisfies this requirement; the mean square does not.

## (d) Find the next correction

**Question.** Find the energy of the minimum through order $B^4$. What sign does the correction have for the ground subband?

**Solution.** Second-order perturbation theory also contains the square of $K\zeta^2$ and its cross term with the linear perturbation. Define

$$S=\sum_{j\ne n}\frac{|(\zeta^2)_{jn}|^2}{E_j-E_n},\qquad C=\sum_{j\ne n}\frac{\zeta_{nj}(\zeta^2)_{jn}}{E_j-E_n}.$$

The terms needed near the minimum are

$$E(q)=E_n+K\sigma^2+\frac{\hbar^2q^2}{2m}(1-4KP)-2\frac{\hbar qeB}{m}KC-K^2S+\cdots.$$

Setting the derivative with respect to $q$ to zero, and keeping the lowest power of $B$, gives

$$\frac{\hbar^2q}{m}=2\frac{\hbar eB}{m}KC,\qquad q=\frac{2eBKC}{\hbar}.$$

Because $K\propto B^2$, the displacement is of order $B^3$. Its effect on the energy is of order $q^2$, or $B^6$. The omitted third-order terms have the forms $K^3$, $qBK^2$, $q^2B^2K$ and $q^3B^3$. With $q\propto B^3$, none is of lower order than $B^6$, and fourth-order perturbation theory begins at $K^4\propto B^8$. Thus

$$\Delta E_n=K\sigma^2-K^2S+O(B^6).$$

For the ground subband every denominator in $S$ is positive, so the correction cannot be positive. For an excited subband, lower states contribute with the other sign.

A variational argument gives a related result for the ground subband without assuming a weak field. At $q=0$ the zero-field state has energy $E_0+K\sigma^2$, where $E_0$ is the zero-field ground energy. The true minimum cannot be higher. The leading formula is therefore an upper bound on the ground-subband shift.

## (e) Compare with a parabolic well

**Question.** Solve the well $V=m\omega_0^2(z-z_0)^2/2$ for arbitrary $B$. Compare its ground minimum with the weak-field result, and find the strong-field limit.

**Solution.** Let $y=z-z_0$, $\omega_c=eB/m$ and $Q=k_x+eBz_0/\hbar$. The potential and magnetic terms together are

$$\frac{m\omega_0^2y^2}{2}+\frac{(\hbar Q+m\omega_cy)^2}{2m}=\frac{m\Omega^2y^2}{2}+\hbar Q\omega_cy+\frac{\hbar^2Q^2}{2m},$$

with $\Omega^2=\omega_0^2+\omega_c^2$. Completing the square in $y$ subtracts $\hbar^2Q^2\omega_c^2/(2m\Omega^2)$. The ground subband is therefore

$$E(Q)=\frac{\hbar\Omega}{2}+\frac{\hbar^2Q^2}{2m}\frac{\omega_0^2}{\Omega^2}.$$

Its minimum is at $Q=0$, for any $z_0$. Expanding the square root gives

$$\frac{\hbar}{2}(\Omega-\omega_0)=\frac{\hbar\omega_c^2}{4\omega_0}-\frac{\hbar\omega_c^4}{16\omega_0^3}+\cdots.$$

The oscillator variance is $\sigma^2=\hbar/(2m\omega_0)$ and $K=m\omega_c^2/2$, so $K\sigma^2=\hbar\omega_c^2/(4\omega_0)$, which is the first term.

For the second term, $\zeta^2$ connects the ground state to the second excited state alone. The squared matrix element is $\hbar^2/(2m^2\omega_0^2)$ and the gap is $2\hbar\omega_0$, so $S=\hbar/(4m^2\omega_0^3)$. Then $K^2S=\hbar\omega_c^4/(16\omega_0^3)$, again in agreement.

The expansion requires $\omega_c\ll\omega_0$. In the opposite limit the minimum energy approaches $\hbar\omega_c/2$, the lowest Landau energy. The dependence on $B$ is then linear, and the weak-field formula fails.

## (f) Evaluate the variance in a triangular well

**Question.** Electrons are held against a hard wall at $z=0$ by the potential $eFz$ for $z>0$, where $F>0$ is the electric field magnitude. Find the variance for each level.

**Solution.** Define $z=\ell s$ and $\ell^3=\hbar^2/(2meF)$. Then $\hbar^2/(2m\ell^2)=eF\ell$, and the Schrödinger equation divided by this energy becomes

$$u''=(s-a)u,\qquad a=\frac{E}{eF\ell},\qquad u(0)=0.$$

The decaying solution is $\mathrm{Ai}(s-a)$, so $-a$ is a zero of the Airy function. Normalize $u$ by $\int_0^\infty u^2ds=1$.

The moments follow without integrating the Airy function explicitly. Multiply the equation by $2fu'$, with $f(s)$ a polynomial, and integrate. The left side is

$$\int_0^\infty f(u'^2)'ds=-f(0)u'(0)^2-\int_0^\infty f'u'^2ds.$$

The right side, using $u(0)=0$, is

$$\int_0^\infty f(s-a)(u^2)'ds=-\langle f'(s-a)+f\rangle.$$

To remove $u'^2$, integrate by parts and use the differential equation:

$$\int_0^\infty f'u'^2ds=-\int_0^\infty(f''uu'+f'uu'')ds=\frac12\langle f'''\rangle-\langle f'(s-a)\rangle.$$

Substitution and rearrangement give

$$2\langle f'(s-a)\rangle+\langle f\rangle=\frac12\langle f'''\rangle+f(0)u'(0)^2.$$

For $f=s$ the right side is zero, so $3\langle s\rangle=2a$. For $f=s^2$ it is again zero, so $5\langle s^2\rangle=4a\langle s\rangle$. Therefore

$$\langle z\rangle=\frac{2a\ell}{3},\qquad\langle z^2\rangle=\frac{8a^2\ell^2}{15},\qquad\sigma^2=\left(\frac{8}{15}-\frac49\right)a^2\ell^2=\frac{4a^2\ell^2}{45}.$$

With the origin at the wall, the mean square is six times the variance for every level. At fixed level, $\sigma^2\propto(mF)^{-2/3}$, so the leading shift varies as $B^2F^{-2/3}m^{-5/3}$. A stronger confining field reduces it.

## (g) Apply the result to an InP surface channel

**Question.** Take $m=0.08\,m_0$, where $m_0$ is the free-electron mass, $F=0.10$ MV/cm and $B=10$ T. Find the ground-subband shift, examine the weak-field approximation and assess the neglected effects.

**Solution.** The material values used here are rough typical ones. The electric force is $eF=0.010$ eV/nm, and the Airy length is $\ell=3.625$ nm. With $a_1=2.3381$, the lowest energy is

$$E_1=2.3381(0.010)(3.625)\ \text{eV}=0.0848\ \text{eV}.$$

The moments are $\langle z\rangle=2(2.3381)(3.625)/3=5.65$ nm and $\sigma^2=4(2.3381)^2(3.625)^2/45=6.385$ nm$^2$.

The magnetic length is $l_B=\sqrt{\hbar/(eB)}=8.113$ nm. Since $\hbar^2/(2m)=eF\ell^3=0.4762$ eV nm$^2$,

$$K=\frac{\hbar^2}{2ml_B^4}=\frac{0.4762}{(8.113)^4}\ \text{eV/nm}^2=0.110\ \text{meV/nm}^2.$$

The leading shift is therefore

$$\Delta E_1=0.10993\times6.385\ \text{meV}=0.702\ \text{meV}=702\ \mu\text{eV}.$$

The mean square from the wall, 38.31 nm$^2$, would give 4.21 meV. That is the leading rise at $k_x=0$ in this gauge. To leading order the minimum lies at $k_x=-5.65/(8.113)^2=-0.0858$ nm$^{-1}$; with the higher-order displacement of part (d), the numerical minimum at 10 T is at $-0.0852$ nm$^{-1}$.

**Weak-field approximation.** Diagonalizing the Hamiltonian and minimizing over $k_x$ gives the following shifts in this model:

| $B$ (T) | Numerical (meV) | Variance law (meV) |
|---:|---:|---:|
| 5 | 0.175 | 0.175 |
| 10 | 0.689 | 0.702 |
| 20 | 2.633 | 2.807 |

At 10 T the law is 1.8% above the numerical shift; at 20 T it is 6.6% above. The sign agrees with the bound in part (d). The calculated $B^4$ correction at 10 T is $-0.013$ meV, close to the actual difference of $-0.012$ meV. Scaled by 16, it gives $-0.21$ meV at 20 T, whereas the difference is $-0.17$ meV, so higher orders are then visible. At 10 T the leading estimate of the curvature reduction, $4KP$, is 4.1%; the curvature at the numerical minimum is reduced by 3.8%.

The law was also tested in a different asymmetric well with the same mass: hard walls 25 nm apart, with the potential rising from zero to 60 meV at 8 nm from one wall. At 0.5 T the ratio of the numerical shift to the variance law was 0.9998.

**The real channel.** An oxide-covered InP channel departs from this model in several ways.

- *Charge.* With $10^{11}$ cm$^{-2}$ electrons, $3\times10^{16}$ cm$^{-3}$ acceptors and relative permittivity 12.5, a zero-field Hartree calculation changes the variance, and hence the shift in that fixed potential, by 0.1%. This is a near-cancellation: the finite depletion width alone raises the variance by about 2.5%, and the electron charge alone lowers it by about 2.2%. The magnetic field also changes the electron density, and through it the Hartree potential, at order $B^2$; this response is not included in these figures. At fixed sheet density, zero temperature and one spin-degenerate subband, with energies measured from the potential at the interface, it lowers the 10 T shift by about 2% at $10^{11}$ cm$^{-2}$ and about 5% at $10^{12}$ cm$^{-2}$. The electron density is low for a transistor that is switched on. At $10^{12}$ cm$^{-2}$ the electrons would add $en_s/\varepsilon=0.145$ MV/cm at the interface, where $n_s$ is the sheet density and $\varepsilon$ the permittivity. If the total, 0.245 MV/cm, acted uniformly, the shift would fall to about 0.39 meV. This overstates the fall, because the electrons' field decreases through the charge layer. A zero-field Hartree calculation at this density, with all electrons in the lowest subband, gives a variance 16% smaller than in the triangular well and a shift of about 0.59 meV.
- *Barrier.* A 2.0 eV oxide barrier with mass $0.3\,m_0$ lowers the shift by 1.5%. The size and sign depend on this rough mass: the change is $+0.2\%$ for an oxide mass of $0.08\,m_0$ and $-2.9\%$ for $0.5\,m_0$.
- *Nonparabolicity.* With a 1.34 eV gap and 28 meV mean confinement kinetic energy, the estimated mass increase is $2(0.028)/1.34=4.2\%$. Used as a constant mass in the $m^{-5/3}$ law, it would lower the shift by about 7%. This is too large an estimate: if the kinetic energy $T$ instead obeys $T(1+T/E_g)=(\mathbf p+e\mathbf A)^2/(2m)$, with $E_g$ the gap and the same hard wall, the calculated shift falls by about 4%.
- *Spin.* For a $g$ factor of 1.2 the Zeeman splitting is 0.695 meV, which happens to be close to the diamagnetic shift at this field. Without spin-orbit coupling, the two spin minima shift by about 0.35 and 1.05 meV, and their average retains the diamagnetic value.
- *Scattering.* A mobility of 3000 cm$^2$/Vs gives $\hbar/\tau=4.8$ meV, where $\tau$ is the transport scattering time. This is about seven times the shift, so the calculated displacement would not appear as a separately resolved level.
- *Temperature and occupation.* The thermal energy is 0.345 meV at 4 K and 25.9 meV at 300 K. At 300 K the Boltzmann ratio of second- to first-subband occupation is 8.6%, so a one-subband description is incomplete. At the lower density above, the zero-temperature Fermi energy is 3.0 meV. This is below $\hbar/\tau$, so for the stated mobility a description by sharp wave numbers is doubtful at low temperature.

The channel field is 0.20 of a rough 0.5 MV/cm breakdown field. Exchange, image forces and spin-orbit coupling have not been sized. The result is the shift of a single-particle band minimum in the stated model, not a prediction of a measured spectral line.

## Values computed for the example and the checks

```
InP mass, rough: 0.08 m0
Depletion field at interface: 0.10 MV/cm
In-plane magnetic field: 10.0 T
First Airy zero magnitude a1: 2.3381
Airy length: 3.625 nm
Lowest subband energy: 84.75 meV
Gap to second subband: 63.43 meV
Mean position: 5.650 nm
Mean square from wall: 38.307 nm^2
Position variance: 6.385 nm^2
Position standard deviation: 2.527 nm
Magnetic length: 8.113 nm
Coefficient K: 0.10993 meV/nm^2
Shift of minimum, variance law: 0.7018 meV
Same shift: 701.8 ueV
False shift from mean square: 4.2110 meV
Leading k_x at minimum: -0.08584 nm^-1
B^4 correction at example field: -0.0131 meV
Fractional curvature reduction 4KP: 4.14 %
At 5 T: numerical 0.1746 meV, variance law 0.1755 meV
At 10 T: numerical 0.6894 meV, variance law 0.7018 meV
At 20 T: numerical 2.6327 meV, variance law 2.8073 meV
Step well, numerical/variance shift at 0.5 T: 0.99982
Rough relative permittivity: 12.5
Chosen sheet density: 1.0e+11 cm^-2
Chosen acceptor density: 3.0e+16 cm^-3
Depletion width: 230.3 nm
Shift change, charge and depletion: 0.12 %
Rough oxide barrier: 2.0 eV
Rough oxide mass: 0.3 m0
Probability inside oxide: 0.216 %
Shift change, finite barrier: -1.54 %
Rough band gap: 1.34 eV
Mean confinement kinetic energy: 28.25 meV
Nonparabolic mass change, rough: 4.2 %
Rough g factor: 1.2
Zeeman splitting: 0.695 meV
Rough channel mobility: 3000 cm2/Vs
Scattering broadening hbar/tau: 4.82 meV
Zero-temperature Fermi energy: 2.99 meV
Thermal energy at 4 K: 0.345 meV
Thermal energy at 300 K: 25.85 meV
Second/first subband Boltzmann ratio at 300 K: 8.60 %
Rough breakdown field: 0.5 MV/cm
Channel field/breakdown field: 0.20
```
